# Torus degeneracy of Read–Rezayi states from thin-torus patterns

**To show.** At filling $\nu=k/(Mk+2)$, with $k\ge 1$ and $M\ge 0$ integers, a torus with particle number $N$ divisible by $k$ has

$$D=\frac{(k+1)(Mk+2)}{2}$$

ground states. For $k=2$, where $\nu=1/q$ with $q=M+1$, there are $3q$ states for even $N$ and $q$ for odd $N$. The elementary domain wall between two patterns carries a charge of magnitude $e/(Mk+2)$.

## 1. Premises and conventions

The particles are bosons for even $M$ and fermions for odd $M$, each of charge $q_c$ with $|q_c|=e$. The torus has $N_\phi$ orbitals in a ring, and $N=\nu N_\phi$ with $N\ge k$. Write $p=Mk+2$, so that $\nu=k/p$.

**Premise A (root patterns).** In the thin-torus limit the ground states correspond one to one to the occupation patterns that obey two rules:

1. any $p$ consecutive orbitals hold at most $k$ particles;
2. any $M$ consecutive orbitals hold at most one particle (no condition for $M=0$).

**Premise B (continuity).** As the torus is thickened, the gap above this set of states stays open, and no state enters or leaves the set.

By Premise B, the degeneracy equals the number of patterns.

Number the particles in order of position, $l_j\le l_{j+1}$, and unroll the ring into a line by $l_{j+N}=l_j+N_\phi$. Rule 1 forbids $k+1$ particles within $p$ consecutive orbitals. The two rules therefore read

$$l_{j+k}-l_j\ge p,\qquad l_{j+1}-l_j\ge M .$$

## 2. At this filling, rule 1 is saturated

Sum the first inequality over one turn of the ring. In $\sum_{j=1}^{N}(l_{j+k}-l_j)$ each gap between neighbours occurs $k$ times, and the gaps add up to $N_\phi$. Hence

$$\sum_{j=1}^{N}(l_{j+k}-l_j)=kN_\phi=pN .$$

There are $N$ terms, none below $p$, and their sum is $pN$. Each term must equal $p$:

$$l_{j+k}=l_j+p\quad\text{for every } j. \tag{1}$$

Each pattern thus repeats after $p$ orbitals, and every window of $p$ orbitals holds $k$ particles.

**Bosons with $M=0$.** Here $p=2$, and the occupations obey $n_i+n_{i+1}=k$. One occupation $n_0=a$ fixes the rest, as $a,\,k-a,\,a,\,k-a,\dots$ Since $a$ runs from $0$ to $k$, there are $k+1$ patterns when $N_\phi$ is even.

## 3. Counting for general $M$

Let $N$ be divisible by $k$. Then $N_\phi=pN/k$ is a multiple of $p$, and every sequence that obeys (1) closes on the ring.

**Gaps.** Write $l_{j+1}-l_j=M+d_j$ with integers $d_j\ge 0$. By (1) the $d_j$ repeat with period $k$, and

$$\sum_{j=1}^{k}d_j=p-Mk=2 .$$

The number of ways to distribute 2 units over $k$ places is

$$\binom{k+1}{2}=\frac{k(k+1)}{2}.$$

**Numbered sequences.** A numbered sequence is fixed by $l_1$ and $(d_1,\dots,d_k)$. Renumbering by $k$ replaces $l_j$ by $l_{j+k}=l_j+p$. If sequences related in this way are identified, $l_1$ matters modulo $p$, which leaves

$$p\cdot\frac{k(k+1)}{2}\ \text{classes.}$$

**Removing the numbering.** Two ordered numberings of the same pattern differ by a shift $j\to j+s$. The shifts $s=0,1,\dots,k-1$ give $k$ different classes. To see this, suppose two of them agreed. Then $l_{j+c}=l_j$ would hold for all $j$ with some $c>0$, and the sequence would be bounded, contrary to (1). Each pattern is therefore counted $k$ times, and

$$\boxed{D=\frac{1}{k}\cdot p\cdot\frac{k(k+1)}{2}=\frac{(k+1)(Mk+2)}{2}} \tag{2}$$

For $M=0$ this gives $k+1$, in agreement with Section 2.

## 4. Particle numbers not divisible by $k$

The number of orbitals is $N_\phi=MN+2N/k$, so $2N/k$ must be an integer. For odd $k$ this forces $N$ to be divisible by $k$. For even $k$ one further case remains, $N=(2r+1)k/2$ with integer $r$, for which $N_\phi=(2r+1)p/2$.

Use (1) $r$ times in the closing condition $l_{j+N}=l_j+N_\phi$:

$$l_{j+k/2}+rp=l_j+rp+\frac p2\quad\Longrightarrow\quad l_{j+k/2}=l_j+\frac p2 .$$

Now the $d_j$ repeat with period $k/2$ and add up to $p/2-Mk/2=1$ over that period. This gives $k/2$ choices of gaps and $p/2$ choices of $l_1$. The argument of Section 3 shows that each pattern is counted $k/2$ times. The number of patterns is

$$D'=\frac{1}{k/2}\cdot\frac p2\cdot\frac k2=\frac p2=\frac{Mk+2}{2}. \tag{3}$$

**Pfaffian, $k=2$.** Here $p=2(M+1)=2q$.

- Even $N$: equation (2) gives $D=3q$. Gaps $(M,M+2)$ have period $2q$ and supply $2q$ translates. Equal gaps $(M+1,M+1)$ have period $q$ and supply $q$ translates.
- Odd $N$: equation (3) gives $D'=q$. The equal-gap patterns remain, since the others need a ring length divisible by $2q$.

## 5. Charge of a domain wall

Take an infinite line with one ground pattern far to the left and another far to the right. Let

$$\epsilon_j=l_{j+k}-l_j-p .$$

This integer vanishes far from the wall. If the wall obeys rule 1, then $\epsilon_j\ge 0$.

**Definition of the charge.** Let $W(x)$ be the number of particles in orbitals $x+1,\dots,x+p$. Each orbital belongs to $p$ such windows, so $W(x)/p$ is a smoothed density that conserves particle number. In a ground pattern it equals $k/p=\nu$. The charge of the wall is the smoothed excess

$$Q=\frac{q_c}{p}\sum_x\,[W(x)-k].$$

**Evaluation.** Let $C(x)$ be the largest $j$ with $l_j\le x$. Then $W(x)-k=C(x+p)-[C(x)+k]$. Here $C(x+p)$ is the largest $j$ with $l_j-p\le x$, and $C(x)+k$ is the largest $j$ with $l_{j-k}\le x$. With $\theta=1$ for a true condition and $0$ for a false one,

$$W(x)-k=\sum_j\big[\theta(x\ge l_j-p)-\theta(x\ge l_{j-k})\big].$$

For each $j$ the two steps start at $l_j-p$ and at $l_{j-k}$. The sum over $x$ of their difference is $l_{j-k}-(l_j-p)=-\epsilon_{j-k}$. Therefore

$$Q=-\frac{q_c}{p}\sum_j\epsilon_j . \tag{4}$$

**Smallest value.** If all $\epsilon_j$ vanish, (1) holds along the whole line and there is a single pattern. A wall that obeys rule 1 between different patterns thus has $\sum_j\epsilon_j\ge 1$, and its charge is at least $e/p$ in magnitude.

**The smallest value is reached.** Start from one ground pattern. Since the $d_j$ add up to 2 over a period, some $d_J\ge 1$. Move the particles $J,\,J+k,\,J+2k,\dots$ one orbital to the right.

- For $k\ge 2$ the gap behind each moved particle grows and the gap in front shrinks by one, which $d_J\ge 1$ permits. For $k=1$ all particles from $J$ onward move together, so the gap before $J$ grows and the others stay. Rule 2 holds in both cases.
- $\epsilon_{J-k}=1$ and all other $\epsilon_j=0$, so rule 1 holds.
- The right-hand pattern is new. If it were the old one renumbered by $c$, the displacements over one period would add up to $\sum_{j=1}^{k}(l_{j+c}-l_j)=cp$. They add up to $1$, and $cp=1$ is impossible for $p\ge 2$.

Equation (4) gives

$$\boxed{Q=-\frac{q_c}{Mk+2},\qquad |Q|=\frac{e}{Mk+2}}$$

Walls with larger $\sum_j\epsilon_j$ carry integer multiples of this charge.

**Example, $k=2$, $M=1$.** In $\dots(1,1,0,0)\,(1,1,0,0)\,|\,(1,0,1,0)\,(1,0,1,0)\dots$ one window of four orbitals, $(0,0,1,0)$, holds one particle, and all others hold two. The charge is $-q_c/4$.

## 6. Numerical illustration: half-filled second moiré band of twisted MoTe$_2$

**Model.** The second moiré band is assumed to be isolated, fully spin- and valley-polarised and of Chern number one. Its half-filled ground states are assumed to be those of $k=2$, $M=1$, with Premises A and B. The results below belong to this model.

Exact diagonalisation uses a cluster of $N_x\times N_y=$ 7 × 4 moiré cells. The band supplies one orbital per cell, so $N_\phi=$ 28 and $N=$ 14. The many-particle basis has $\binom{N_\phi}{N}=$ 4.01 × 10⁷ states.

**Number of ground states.** $N$ is even, and (2) gives $D=$ 6.

**Momentum sectors.** Take orbitals localised along $x$ with momentum $2\pi n_y/N_y$ per cell along $y$, in the order $l=N_yX+n_y$, where $X$ numbers the cells along $x$. Then $l$ and $n_y$ agree modulo $N_y$, and a pattern has total momentum index

$$n_y^{\rm tot}=\sum_{j=1}^{N}l_j \bmod N_y .$$

Moving a particle once round the ring changes the sum by $N_\phi$, a multiple of $N_y$. For patterns displaced by $t$ orbitals,

$$(1,1,0,0)\text{: }\ \sum_{m=0}^{N/2-1}(8m+1+2t)=N^2-\tfrac32N+Nt,$$

$$(1,0,1,0)\text{: }\ \sum_{m=0}^{N-1}(2m+t)=N(N-1)+Nt .$$

| Pattern | $t$ | $\sum_j l_j$ | $n_y^{\rm tot}$ |
|---|---|---|---|
| (1,1,0,0) | 0 | 175 | 3 |
| (1,1,0,0) | 1 | 189 | 1 |
| (1,1,0,0) | 2 | 203 | 3 |
| (1,1,0,0) | 3 | 217 | 1 |
| (1,0,1,0) | 0 | 182 | 2 |
| (1,0,1,0) | 1 | 196 | 0 |

If translation along $y$ remains a symmetry while the torus is thickened, these integer labels cannot change continuously. The table then gives the sectors in which the diagonalisation of the model finds its ground states.

**Odd particle number.** A cluster of 13 × 2 cells has $N_\phi=$ 26 and $N=$ 13. Equation (3) gives $D'=$ 2 ground states.

**Charge.** The elementary domain wall between patterns of the 7 × 4 cluster's set, continued to an infinite line, carries $|Q|=$ 0.25 $e$.